# The Axial Lorentz Factor of a Simple Tetragonal Dipole Lattice: test program

```python
"""
Result under test: point dipoles along z on a simple tetragonal lattice (a,a,c)
feel E_loc = E + 4 pi L P (atomic units), where, with t = c/a,
    L(t) = 1 - S t/(4 pi) + sum' u/(exp(u)-1),  u = 2 pi t sqrt(i^2+j^2).
S = sum' (i^2+j^2)^(-3/2) over the square lattice; sum' omits i = j = 0.
E is the macroscopic field, P the dipole moment per volume.
Lengths are in units of a unless a name ends in _nm. alpha is a polarizability
volume, x = 4 pi alpha/(a^2 c), and eps = 1 + x/(1 - x L).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, zeta

PI = np.pi
R_CUT, WIDTH = 24.0, 4.0          # smooth cutoff radius and width
BOX = int(R_CUT + 6 * WIDTH)


def inside(r):
    """Smooth weight: one near the origin, zero far away."""
    return 0.5 * erfc((r - R_CUT) / WIDTH)


def outside(r):
    return 0.5 * erfc(-(r - R_CUT) / WIDTH)


# ---------- derived formulas ----------
_i = np.arange(-20, 21)
_norm = np.sqrt(_i[:, None]**2 + _i[None, :]**2).ravel()
G_UNIT = 2 * PI * _norm[_norm > 0]


def exponential_part(t):
    u = G_UNIT * t
    return np.sum(u / np.expm1(u))


S = 4 * PI * (2 / 3 + exponential_part(1.0))   # from cubic symmetry


def lorentz_line(t):
    return 1 - S * t / (4 * PI)


def lorentz(t):
    return lorentz_line(t) + exponential_part(t)


def layer_field(z):
    """Field above a site of a layer of unit dipoles, reciprocal form."""
    return 2 * PI * np.sum(G_UNIT * np.exp(-G_UNIT * abs(z)))


def permittivity(x, factor):
    return 1 + x / (1 - x * factor)


# ---------- independent direct sums ----------
def layer_sum(f, shift=(0.0, 0.0), skip_origin=False):
    """Sum f(rho) over a square lattice; the far part is an integral."""
    k = np.arange(-BOX, BOX + 1)
    rho = np.hypot(k[:, None] + shift[0], k[None, :] + shift[1]).ravel()
    if skip_origin:
        rho = rho[rho > 1e-9]
    near = np.sum(inside(rho) * f(rho))

    def integrand(r):
        return 2 * PI * r * outside(r) * f(r)
    opts = dict(epsabs=1e-12, epsrel=1e-10, limit=200)
    return (near + quad(integrand, 1.0, 60.0, **opts)[0]
            + quad(integrand, 60.0, np.inf, **opts)[0])


def direct_layer_field(z):
    return layer_sum(lambda r: (2 * z**2 - r**2) / (r**2 + z**2)**2.5)


def sphere_lorentz(t, axis="z"):
    """Lorentz cavity value 1/3 plus the dipole sum in a soft sphere."""
    k = np.arange(-BOX, BOX + 1, dtype=float)
    nz = int(BOX / t) + 1
    xx = k[:, None, None]
    yy = k[None, :, None]
    zz = t * np.arange(-nz, nz + 1)[None, None, :]
    r2 = xx**2 + yy**2 + zz**2
    r2[BOX, BOX, nz] = 1.0
    along = zz if axis == "z" else xx
    term = inside(np.sqrt(r2)) * (3 * along**2 - r2) / r2**2.5
    term[BOX, BOX, nz] = 0.0
    return 1 / 3 + t * term.sum() / (4 * PI)


S_direct = layer_sum(lambda r: r**-3.0, skip_origin=True)
beta = (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 4**1.5
assert abs(S_direct - S) < 1e-7
assert abs(4 * zeta(1.5, 1.0) * beta - S) < 1e-8

for z in (0.7, 1.0, 1.5):
    assert abs(direct_layer_field(z) - layer_field(z)) < 1e-7

# Potential on each side of a dipole layer tends to +-2 pi p/a^2.
for shift in ((0.5, 0.5), (0.2, 0.1)):
    phi = layer_sum(lambda r: 3.0 / (r**2 + 9.0)**1.5, shift)
    assert abs(phi - 2 * PI) < 1e-6

sphere = {t: sphere_lorentz(t) for t in (0.5, 1.0, 1.38, 1.42, 1.5, 2.0)}
for t, value in sphere.items():
    assert abs(value - lorentz(t)) < 1e-7
assert np.all(np.diff(list(sphere.values())) < 0)
assert sphere[1.38] > 0 > sphere[1.42]
assert abs(sphere_lorentz(1.5, "x") - (1 - lorentz(1.5)) / 2) < 1e-7

# Next reciprocal shell is below one percent of the first at t = 2.
first_shell = 8 * PI * 2 * np.exp(-4 * PI)
assert abs((sphere[2.0] - lorentz_line(2.0)) / first_shell - 1) < 0.01

root = brentq(lorentz, 1.0, 2.0)
root_line = 4 * PI / S
assert 1.395 < root < 1.405

# ---------- worked example ----------
a_nm, alpha_nm3 = 0.40, 0.006
alpha = alpha_nm3 / a_nm**3


def coupled_layers(t, layers=13):
    """Permittivities of a finite stack, from its middle layer."""
    field = [-S_direct] + [direct_layer_field(n * t) for n in range(1, layers)]
    idx = np.arange(layers)
    F = np.array(field)[abs(idx[:, None] - idx[None, :])]
    one, drive = np.eye(layers), alpha * np.ones(layers)
    mid = layers // 2
    P_normal = np.linalg.solve(one - alpha * F, drive)[mid] / t
    P_plane = np.linalg.solve(one + alpha * F / 2, drive)[mid] / t
    return 1 / (1 - 4 * PI * P_normal), 1 + 4 * PI * P_plane


stack = {}
for t in (1.0, 1.5):
    stack[t] = coupled_layers(t)
    x = 4 * PI * alpha / t
    assert abs(stack[t][0] - permittivity(x, lorentz(t))) < 1e-6
    assert abs(stack[t][1] - permittivity(x, (1 - lorentz(t)) / 2)) < 1e-6

print(f"S, square-lattice sum: {S:.6f} (direct {S_direct:.6f})")
print(f"slope S/(4 pi): {S / (4 * PI):.6f}")
print(f"exponential part at c/a=1: {exponential_part(1.0):.6f}")
print(f"its first shell at c/a=1: {4 * 2 * PI / np.expm1(2 * PI):.6f}")
for z in (1.0, 1.5):
    print(f"next-layer field / own-layer field size, c/a={z}: "
          f"{layer_field(z) / S:.6f}")
print("c/a | L line | L full | L soft sphere (dimensionless)")
for t, value in sphere.items():
    print(f"{t:.2f} | {lorentz_line(t):.6f} | {lorentz(t):.6f} | {value:.6f}")
print(f"zero of L, c/a: full {root:.5f}, line only {root_line:.5f}")

print(f"example: a = {a_nm:.2f} nm, alpha = {alpha_nm3:.4f} nm^3")
print(f"S alpha/a^3: {S * alpha:.4f}")
print("c nm | sites/nm^3 | x | L | eps_z | eps_x | eps density-only | sheets")
for c_nm in (0.40, 0.50, 0.56, 0.60):
    t = c_nm / a_nm
    x = 4 * PI * alpha / t
    L = lorentz(t)
    sheets = 1 / (1 - x / (1 + S * alpha))
    print(f"{c_nm:.2f} | {1 / (a_nm**2 * c_nm):.3f} | {x:.4f} | {L:.4f} | "
          f"{permittivity(x, L):.4f} | {permittivity(x, (1 - L) / 2):.4f} | "
          f"{permittivity(x, 1 / 3):.4f} | {sheets:.4f}")
for t, pair in stack.items():
    print(f"13 coupled layers, c/a={t}: eps_z {pair[0]:.4f}, "
          f"eps_x {pair[1]:.4f}")

# ---------- neglected effects at c = 0.60 nm ----------
# Simple estimates; the fields of the other layers are left unchanged.
# Roughness: equal dipoles along z, without induced sideways moments.
# Dipole length: only the sources are extended; the field is taken at the
# centre of the responding site, not averaged over its length.
# Polar sites: freely turning moments, spread evenly over all sites.
t = 0.60 / a_nm
x = 4 * PI * alpha / t
L = lorentz(t)
eps_ref = permittivity(x, L)
local_ratio = 1 / (1 - x * L)
assert local_ratio < 1
print(f"c=0.60 nm: local field / macroscopic field: {local_ratio:.4f}")


def eps_with_plane_sum(new_S):
    return permittivity(x, L + (S - new_S) * t / (4 * PI))


rough_nm, length_nm = 0.03, 0.10
nodes, weights = np.polynomial.hermite_e.hermegauss(12)
heights = nodes * np.sqrt(2) * rough_nm / a_nm   # difference of two sites
S_rough = sum(w * layer_sum(lambda r, h=h: (r**2 - 2 * h**2)
                            / (r**2 + h**2)**2.5, skip_origin=True)
              for h, w in zip(heights, weights)) / weights.sum()
half = length_nm / (2 * a_nm)
S_long = layer_sum(lambda r: (r**2 + half**2)**-1.5, skip_origin=True)

debye = 1e-21 / const.c
share = 0.05


def turning_volume_nm3(T):
    return debye**2 / (3 * const.k * T * 4 * PI * const.epsilon_0) * 1e27


def eps_polar(T):
    more = 1 + share * turning_volume_nm3(T) / alpha_nm3
    return permittivity(x * more, L)


changes = {
    "order lost, L = 1/3": permittivity(x, 1 / 3) - eps_ref,
    f"height roughness {rough_nm} nm rms": eps_with_plane_sum(S_rough) - eps_ref,
    f"dipole length {length_nm} nm": eps_with_plane_sum(S_long) - eps_ref,
    f"{share:.0%} sites with 1 debye, 300 K": eps_polar(300) - eps_ref,
    f"{share:.0%} sites with 1 debye, 400 K": eps_polar(400) - eps_ref,
}
print("changes of eps_z at c=0.60 nm (dimensionless):")
for name, change in changes.items():
    print(f"  {name}: {change:+.4f}")
sizes = [abs(v) for v in changes.values()]
assert sizes[0] == max(sizes)
print(f"turning-dipole volume, 1 debye, 300 K: {turning_volume_nm3(300):.5f} nm^3")
for field_MV_cm in (1.0, 5.0):
    y = debye * field_MV_cm * 1e8 * local_ratio / (const.k * 300)
    exact_loss = 1 - 3 * (1 / np.tanh(y) - 1 / y) / y
    assert abs(exact_loss / (y**2 / 15) - 1) < 0.05
    print(f"at {field_MV_cm:.0f} MV/cm: local {field_MV_cm * local_ratio:.3f} "
          f"MV/cm, turning response lost {100 * exact_loss:.3f} %")

print("all assertions hold")
```

Output:

```
S, square-lattice sum: 9.033622 (direct 9.033622)
slope S/(4 pi): 0.718873
exponential part at c/a=1: 0.052206
its first shell at c/a=1: 0.047022
next-layer field / own-layer field size, c/a=1.0: 0.036250
next-layer field / own-layer field size, c/a=1.5: 0.001451
c/a | L line | L full | L soft sphere (dimensionless)
0.50 | 0.640564 | 1.530260 | 1.530260
1.00 | 0.281127 | 0.333333 | 0.333333
1.38 | 0.007956 | 0.014140 | 0.014140
1.42 | -0.020799 | -0.015869 | -0.015869
1.50 | -0.078309 | -0.075179 | -0.075179
2.00 | -0.437746 | -0.437569 | -0.437569
zero of L, c/a: full 1.39880, line only 1.39107
example: a = 0.40 nm, alpha = 0.0060 nm^3
S alpha/a^3: 0.8469
c nm | sites/nm^3 | x | L | eps_z | eps_x | eps density-only | sheets
0.40 | 15.625 | 1.1781 | 0.3333 | 2.9399 | 2.9399 | 2.9399 | 2.7615
0.50 | 12.500 | 0.9425 | 0.1143 | 2.0563 | 2.6177 | 2.3742 | 2.0421
0.56 | 11.161 | 0.8415 | -0.0009 | 1.8409 | 2.4537 | 2.1696 | 1.8370
0.60 | 10.417 | 0.7854 | -0.0752 | 1.7416 | 2.3593 | 2.0639 | 1.7399
13 coupled layers, c/a=1.0: eps_z 2.9399, eps_x 2.9399
13 coupled layers, c/a=1.5: eps_z 1.7416, eps_x 2.3593
c=0.60 nm: local field / macroscopic field: 0.9442
changes of eps_z at c=0.60 nm (dimensionless):
  order lost, L = 1/3: +0.3223
  height roughness 0.03 nm rms: +0.0163
  dipole length 0.1 nm: +0.0078
  5% sites with 1 debye, 300 K: +0.0468
  5% sites with 1 debye, 400 K: +0.0351
turning-dipole volume, 1 debye, 300 K: 0.00805 nm^3
at 1 MV/cm: local 0.944 MV/cm, turning response lost 0.039 %
at 5 MV/cm: local 4.721 MV/cm, turning response lost 0.951 %
all assertions hold
```
